# Why the leading slope of one thickness series cannot separate surface and grain-boundary scattering: a program that tests the result

```python
"""
Result under test: for a metal film whose grain size D equals its thickness d,
    rho = rho0 + rho0*lambda*S/d + O(1/d^2),
    S = 3(1-p)/8 + 3R/(2(1-R)),
so the leading slope fixes S but not p and R separately.

p      : specularity of both film surfaces
R      : Mayadas-Shatzkes reflection parameter, r = R/(1-R)
lambda : bulk mean free path;  k = d/lambda
beta2  : R_n/(1-R_n) of a delta barrier at normal incidence; r = 2*beta2
Current flows along x, the film normal is z, grain boundaries are normal to x.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(160)
angle = (nodes + 1) * np.pi / 4
angle_weight = weights * np.pi / 4
NX = np.sin(angle)[:, None]
NZ = np.cos(angle)[:, None] * np.cos(angle)[None, :]
SOLID = (angle_weight * np.cos(angle))[:, None] * angle_weight[None, :]


def odds(R):
    return R / (1 - R)


def slope_number(p, R):
    return 3 * (1 - p) / 8 + 1.5 * odds(R)


def curvature_number(p, R):
    r = odds(R)
    return slope_number(p, R)**2 - 3 * r**2 - 4 * (1 - p) * r / np.pi


def stream_average(a, p):
    """Thickness average of the distribution for one direction."""
    E = np.exp(-a)
    return 1 - (1 - p) * (1 - E) / (a * (1 - p * E))


def resistivity_ratio(k, p, R, grain_ratio=1.0):
    """Full model rho/rho0, by quadrature over the Fermi sphere."""
    H = 1 + odds(R) / (k * grain_ratio) / NX
    integrand = NX**2 / H * stream_average(H * k / NZ, p)
    return 1 / (6 / np.pi * np.sum(SOLID * integrand))


# --- Surface solution against a finite-difference Boltzmann equation ---
def stream_average_numeric(a, p, cells=300):
    n = cells + 1
    h = 1 / cells
    A = np.zeros((2 * n, 2 * n))
    b = np.zeros(2 * n)
    for i in range(cells):
        A[i, i], A[i, i + 1], b[i] = -1 / h + a / 2, 1 / h + a / 2, a
        j = n + i
        A[j, j], A[j, j + 1], b[j] = 1 / h + a / 2, -1 / h + a / 2, a
    A[cells, 0], A[cells, n] = 1, -p
    A[2 * n - 1, 2 * n - 1], A[2 * n - 1, cells] = 1, -p
    g = np.linalg.solve(A, b)
    up, down = g[:n], g[n:]
    return 0.5 * h * sum(np.sum(s[1:] + s[:-1]) / 2 for s in (up, down))


for a_test, p_test in [(0.7, 0.0), (2.5, 0.4), (4.0, 0.8)]:
    assert abs(stream_average_numeric(a_test, p_test)
               - stream_average(a_test, p_test)) < 5e-5


# --- Boundary relaxation rate from wave matching and flux matching ---
def boundary_rate_numeric(nx, beta2):
    """Rate in units v_F/D for a periodic row of incoherent delta barriers."""
    gamma = np.sqrt(beta2)
    match = np.array([[1, -1], [1j * nx, 1j * nx - 2 * gamma]])
    refl, trans = np.linalg.solve(match, np.array([-1, 1j * nx]))
    Rx, Tx = abs(refl)**2, abs(trans)**2
    assert abs(Rx + Tx - 1) < 1e-12
    # unknowns: right and left movers just after a barrier; unit gain per cell
    A = np.array([[1 - Tx, -Rx], [-Rx, 1 - Tx], [1, 1]])
    b = np.array([Tx, Rx - 1, -1])
    g = np.linalg.lstsq(A, b, rcond=None)[0]
    assert np.allclose(A @ g, b, atol=1e-11)
    return nx / (g[0] + 0.5)


for nx_test in (0.3, 0.8):
    for b_test in (0.02, 0.4):
        expected = 2 * b_test / nx_test
        assert abs(boundary_rate_numeric(nx_test, b_test) / expected - 1) < 1e-9

# --- First and second coefficients against the full angular integral ---
for p_test, R_test in [(0, 0.25), (0.2, 0.25), (0.6, 0.4), (1, 0.35), (0.5, 0)]:
    k_test = 1.0e4
    first = k_test * (resistivity_ratio(k_test, p_test, R_test) - 1)
    S_test = slope_number(p_test, R_test)
    assert abs(first - S_test) < 2e-4
    second = k_test * (first - S_test)
    assert abs(second - curvature_number(p_test, R_test)) < 3e-3

# --- Example parameters (round model values) ---
kF = 13.5e9
rho0 = 1.7
p_ref, R_ref = 0.2, 0.25
T_ref, T_hot = 300.0, 378.0
product_SI = 3 * np.pi**2 * const.hbar / (const.e**2 * kF**2)
product = product_SI * 1e17       # micro-ohm cm nm
mfp = product / rho0              # nm
density = kF**3 / (3 * np.pi**2)
speed = const.hbar * kF / const.m_e
tau = mfp * 1e-9 / speed
drude = const.m_e / (density * const.e**2 * tau) * 1e8
assert abs(drude / rho0 - 1) < 1e-10

S = slope_number(p_ref, R_ref)
R_max = 2 * S / (3 + 2 * S)
r_min = max(0.0, 2 * (S - 3 / 8) / 3)
R_min = r_min / (1 + r_min)

# --- Allowed range of R against a scan over p from 0 to 1 and R from 0 to 0.9 ---
p_scan = np.linspace(0, 1, 801)[:, None]
R_scan = np.linspace(0, 0.9, 3601)[None, :]
hit = np.abs(slope_number(p_scan, R_scan) - S) < 1e-3
R_hit = np.broadcast_to(R_scan, hit.shape)[hit]
assert abs(R_hit.min() - R_min) < 2e-3 and abs(R_hit.max() - R_max) < 2e-3


def partner(p):
    r = (S - 3 * (1 - p) / 8) * 2 / 3
    return r / (1 + r)


pairs = [(p, partner(p)) for p in (0.0, p_ref, 0.6, 1.0)]


# --- Equal-slope pairs differ only at second order in 1/d ---
def extreme_gap(k):
    return resistivity_ratio(k, *pairs[0]) - resistivity_ratio(k, *pairs[-1])


gap_factor = extreme_gap(2000.0) / extreme_gap(4000.0)
assert abs(gap_factor - 4) < 0.05
bends = [curvature_number(*pair) for pair in pairs]
assert all(x > y for x, y in zip(bends, bends[1:]))
full_order = [resistivity_ratio(50.0, *pair) for pair in pairs]
assert all(x > y for x, y in zip(full_order, full_order[1:]))


# --- Sensitivity matrix of thickness data tends to rank one ---
def singular_ratio(scale):
    step, rows = 1e-3, []
    for k in scale * np.array([500.0, 1000.0, 1500.0]):
        dp = (resistivity_ratio(k, p_ref + step, R_ref)
              - resistivity_ratio(k, p_ref - step, R_ref)) / (2 * step)
        dR = (resistivity_ratio(k, p_ref, R_ref + step)
              - resistivity_ratio(k, p_ref, R_ref - step)) / (2 * step)
        rows.append([dp, dR])
    s = np.linalg.svd(np.array(rows), compute_uv=False)
    return s[1] / s[0]


rank_factor = singular_ratio(1) / singular_ratio(4)
assert 3.6 < rank_factor < 4.4


# --- Two grain-size ratios recover p and R from full-model slopes ---
def full_slope(grain_ratio):
    a, b = [k * (resistivity_ratio(k, p_ref, R_ref, grain_ratio) - 1)
            for k in (1000.0, 2000.0)]
    return 2 * b - a


slope_1, slope_2 = full_slope(1.0), full_slope(2.0)
r_found = (slope_1 - slope_2) / 0.75
R_found = r_found / (1 + r_found)
p_found = 1 - 8 / 3 * (slope_1 - 1.5 * r_found)
assert abs(R_found - R_ref) < 1e-3 and abs(p_found - p_ref) < 1e-3


# --- Isolated barrier: solve transport without smearing the boundary ---
def barrier_coefficient(beta2, length=10.0, cells=120, half=8):
    """Coefficient C in rho/rho0 = 1 + C*lambda/D; lengths in lambda."""
    x = length / 2 * (1 - np.cos(np.linspace(0, np.pi, cells + 1)))
    y, w = np.polynomial.legendre.leggauss(half)
    mu = (y + 1) / 2
    m = np.concatenate([mu, -mu])
    w = np.concatenate([w, w]) / 4
    n = 2 * half
    A = np.zeros(((cells + 1) * n, (cells + 1) * n))
    b = np.zeros((cells + 1) * n)
    collision = 0.5 * (np.eye(n) - np.outer(np.ones(n), w))
    for i in range(cells):
        row = slice(i * n, (i + 1) * n)
        drift = np.diag(m) / (x[i + 1] - x[i])
        A[row, row] = -drift + collision
        A[row, (i + 1) * n:(i + 2) * n] = drift + collision
        b[row] = m
    end = cells * n
    for j in range(half):
        Rx = beta2 / (beta2 + mu[j]**2)
        A[end + j, j] = 1
        A[end + j, end + j] = -(1 - Rx)
        A[end + j, half + j] = -Rx
        q = end + half + j
        A[q, q] = 1
        A[q, half + j] = -(1 - Rx)
        A[q, end + j] = -Rx
    # one equation is redundant by particle conservation: fix the constant
    A[0, :] = 0
    A[0, :n] = w
    b[0] = 0
    g = np.linalg.solve(A, b).reshape(cells + 1, n)
    current = g @ (w * m)
    assert np.ptp(current) < 1e-7 * abs(current[0])
    return length * (1 / (3 * current[cells // 2]) - 1)


weak = barrier_coefficient(1e-3) / (3 * 1e-3)
opaque = barrier_coefficient(300.0) / (8 * 300.0 / 3)
assert abs(weak - 1) < 0.03
assert abs(opaque - 1) < 0.02
smeared = 1.5 * odds(R_ref)
discrete = barrier_coefficient(odds(R_ref) / 2)

# --- Derived quantities of the example ---
thicknesses = [1000.0, 400.0, 200.0, 100.0, 40.0]
d_one = brentq(lambda d: extreme_gap(d / mfp)
               / resistivity_ratio(d / mfp, *pairs[0]) - 0.01, 60, 2000)
rho_a = rho0 * resistivity_ratio(400 / mfp, p_ref, R_ref)
rho_b = rho0 * resistivity_ratio(1000 / mfp, p_ref, R_ref)
S_line = (rho_a - rho_b) / (1 / 400 - 1 / 1000) / product
rho_hot = rho0 * T_hot / T_ref
mfp_hot = product / rho_hot
excess = rho_a - rho0
excess_hot = rho_hot * (resistivity_ratio(400 / mfp_hot, p_ref, R_ref) - 1)
assert abs(excess_hot / excess - 1) < 0.02
S_grain = 3 * (1 - p_ref) / 8 + 1.5 * odds(R_ref) / 1.2
fermi_energy = (const.hbar * kF)**2 / (2 * const.m_e)

print(f"Fermi wave number: {kF*1e-9:.1f} 1/nm")
print(f"bulk resistivity rho0: {rho0:.2f} micro-ohm cm")
print(f"rho0*lambda: {product:.2f} micro-ohm cm nm")
print(f"mean free path lambda: {mfp:.2f} nm")
print(f"reference p, R: {p_ref:.2f}, {R_ref:.2f} (no unit)")
print(f"surface part of S: {3*(1-p_ref)/8:.4f} (no unit)")
print(f"boundary part of S: {smeared:.4f} (no unit)")
print(f"S: {S:.4f} (no unit)")
print(f"leading slope rho0*lambda*S: {product*S:.2f} micro-ohm cm nm")
print(f"allowed R: {R_min:.4f} (p=0) to {R_max:.4f} (p=1)")
print("equal-slope pairs: p, R, normal reflectance R_n, S, Q (no unit)")
for p, R in pairs:
    half_odds = odds(R) / 2
    print(f"  {p:.2f} {R:.4f} {half_odds/(1+half_odds):.4f} "
          f"{slope_number(p, R):.4f} {curvature_number(p, R):+.4f}")
print("full-model rho in micro-ohm cm, same order of pairs;")
print("then leading-order rho, and gap of extreme pairs in percent")
for d in thicknesses:
    values = [rho0 * resistivity_ratio(d / mfp, *pair) for pair in pairs]
    gap = 100 * (values[0] - values[-1]) / values[0]
    print(f"  d={d:.0f} nm: " + " ".join(f"{v:.4f}" for v in values)
          + f" | {rho0 + product*S/d:.4f} | {gap:.3f} %")
print(f"extreme pairs differ by 1 percent at d = {d_one:.0f} nm")
print(f"gap ratio when d doubles (thick films): {gap_factor:.3f}")
print(f"singular-value ratio drop when d is x4: {rank_factor:.3f}")
print(f"full-model slope number, D/d=1: {slope_1:.4f} (no unit)")
print(f"full-model slope number, D/d=2: {slope_2:.4f} (no unit)")
print(f"recovered p, R: {p_found:.4f}, {R_found:.4f} (no unit)")
print(f"S from line through 400 and 1000 nm: {S_line:.4f} (no unit)")
print(f"S-like slope number if D/d=1.2: {S_grain:.4f} (no unit)")
print(f"S inferred if rho0*lambda is taken 10% high: {S/1.1:.4f}")
print(f"boundary coefficient, smeared: {smeared:.4f} (no unit)")
print(f"boundary coefficient, discrete barrier: {discrete:.4f} (no unit)")
print(f"discrete/weak-limit formula, beta2=0.001: {weak:.4f}")
print(f"discrete/opaque-limit formula, beta2=300: {opaque:.4f}")
print(f"at {T_hot:.0f} K: rho0 = {rho_hot:.3f} micro-ohm cm")
print(f"at {T_hot:.0f} K: lambda = {mfp_hot:.2f} nm")
print(f"excess rho at 400 nm, {T_ref:.0f} K: {excess:.5f} micro-ohm cm")
print(f"excess rho at 400 nm, {T_hot:.0f} K: {excess_hot:.5f} micro-ohm cm")
print(f"Fermi energy (free mass): {fermi_energy/const.e:.2f} eV")
print(f"kB*T/E_F at {T_hot:.0f} K: {const.k*T_hot/fermi_energy:.5f}")
print(f"occupied subbands at 40 nm, kF*d/pi: {kF*40e-9/np.pi:.0f}")
print("every check passed")
```

Output:

```
Fermi wave number: 13.5 1/nm
bulk resistivity rho0: 1.70 micro-ohm cm
rho0*lambda: 66.74 micro-ohm cm nm
mean free path lambda: 39.26 nm
reference p, R: 0.20, 0.25 (no unit)
surface part of S: 0.3000 (no unit)
boundary part of S: 0.5000 (no unit)
S: 0.8000 (no unit)
leading slope rho0*lambda*S: 53.39 micro-ohm cm nm
allowed R: 0.2208 (p=0) to 0.3478 (p=1)
equal-slope pairs: p, R, normal reflectance R_n, S, Q (no unit)
  0.00 0.2208 0.1241 0.8000 +0.0384
  0.20 0.2500 0.1429 0.8000 -0.0329
  0.60 0.3023 0.1781 0.8000 -0.1440
  1.00 0.3478 0.2105 0.8000 -0.2133
full-model rho in micro-ohm cm, same order of pairs;
then leading-order rho, and gap of extreme pairs in percent
  d=1000 nm: 1.7535 1.7533 1.7531 1.7529 | 1.7534 | 0.033 %
  d=400 nm: 1.8344 1.8333 1.8318 1.8311 | 1.8335 | 0.179 %
  d=200 nm: 1.9709 1.9669 1.9615 1.9591 | 1.9670 | 0.599 %
  d=100 nm: 2.2499 2.2356 2.2174 2.2102 | 2.2339 | 1.764 %
  d=40 nm: 3.0969 3.0388 2.9694 2.9455 | 3.0349 | 4.889 %
extreme pairs differ by 1 percent at d = 146 nm
gap ratio when d doubles (thick films): 3.992
singular-value ratio drop when d is x4: 3.974
full-model slope number, D/d=1: 0.8000 (no unit)
full-model slope number, D/d=2: 0.5500 (no unit)
recovered p, R: 0.2000, 0.2500 (no unit)
S from line through 400 and 1000 nm: 0.7988 (no unit)
S-like slope number if D/d=1.2: 0.7167 (no unit)
S inferred if rho0*lambda is taken 10% high: 0.7273
boundary coefficient, smeared: 0.5000 (no unit)
boundary coefficient, discrete barrier: 0.4706 (no unit)
discrete/weak-limit formula, beta2=0.001: 0.9969
discrete/opaque-limit formula, beta2=300: 1.0001
at 378 K: rho0 = 2.142 micro-ohm cm
at 378 K: lambda = 31.16 nm
excess rho at 400 nm, 300 K: 0.13332 micro-ohm cm
excess rho at 400 nm, 378 K: 0.13331 micro-ohm cm
Fermi energy (free mass): 6.94 eV
kB*T/E_F at 378 K: 0.00469
occupied subbands at 40 nm, kF*d/pi: 172
every check passed
```
